\section*{Does a perfect X-ray reflectivity fit prove the layer structure?}

\section{The argument under comment}

The manuscript determines the thickness of copper(I) oxide under a dielectric cap on thick copper. Its central argument can be put as follows.

\begin{quote}
The specular X-ray reflectivity was fitted with the Born formula above the critical edge. The calculated curve passes through all the points, and the fitted densities are those expected of the cap and the oxide. The film therefore consists of 5\,nm of cap on 3\,nm of oxide.
\end{quote}

The fit shows that this stack is compatible with the data. The word ``therefore'' needs more: that no other admissible stack gives the same curve. The manuscript does not examine this. I do so below, first within the authors' own approximation and then with refraction, absorption and multiple reflection restored.

\section{What the Born formula measures}

Let $z$ point into the sample, with vacuum above the film, the nominal surface at $z=0$ and the substrate beginning at $z=L$. The electron density $\rho(z)$ is laterally averaged and tends to the known value $\rho_s$ deep in the substrate. With grazing angle $\theta$ and wavelength $\lambda$, the momentum transfer is $q=4\pi\sin\theta/\lambda$, and the normal wavenumber in vacuum is $k=q/2$. For polarization perpendicular to the plane of incidence the field obeys
\begin{equation}
\psi''+\left[k^2-4\pi r_e\rho(z)\right]\psi=0 ,
\label{wave}
\end{equation}
where $r_e$ is the classical electron radius. Here $\rho$ is an effective scattering density, which includes the dispersion correction of the atoms. It is real until absorption is introduced.

Move the density term to the right-hand side. The outgoing Green function of $\partial_z^2+k^2$ is $e^{ik|z-z'|}/(2ik)$, since its slope jumps by $2ik/(2ik)=1$ at $z=z'$. The Born approximation replaces $\psi$ in the source by the incident wave $e^{ikz'}$. Above the film $|z-z'|=z'-z$, so the scattered wave is $r\,e^{-ikz}$ with
\begin{equation}
r=\frac{4\pi r_e}{2ik}\int\rho(z')e^{2ikz'}dz'
=\frac{4\pi r_e}{iq}\int\rho(z)e^{iqz}dz .
\end{equation}
The substrate makes this integral converge only with a small damping: replace $q$ by $q+i\eta$ and let $\eta\to0^+$ at the end. The boundary terms then vanish on integrating by parts, and
\begin{equation}
\int\rho\,e^{iqz}dz=-\frac{1}{iq}F(q),\qquad
F(q)=\int\rho'(z)e^{iqz}dz .
\end{equation}
Since $(1/i)(-1/i)=1$,
\begin{equation}
r=\frac{4\pi r_e}{q^2}F(q),\qquad
R=\left(\frac{4\pi r_e}{q^2}\right)^2|F(q)|^2 .
\label{born}
\end{equation}

A layered film has steps of height $\Delta_j$ at depths $z_j$. If roughness grades step $j$ so that its derivative is a Gaussian of width $\sigma_j$, the Fourier transform of that derivative is $a_je^{iqz_j}$ with $a_j=\Delta_je^{-q^2\sigma_j^2/2}$. Multiplying $F$ by its conjugate gives
\begin{equation}
|F|^2=\sum_j a_j^2+2\sum_{j<k}a_ja_k\cos[q(z_k-z_j)] .
\label{pairs}
\end{equation}
Each pair of steps contributes its separation and the product of its strengths. The cosine does not record which step lies above the other.

\section{The stack with reversed steps}

Equation (\ref{pairs}) suggests a second stack B, made from the authors' stack A by reversing the whole sequence of steps:
\begin{equation}
\rho_B'(z)=\rho_A'(L-z).
\end{equation}
Each step keeps its height and its roughness. With $u=L-z$,
\begin{align}
F_B(q)&=\int\rho_A'(L-z)e^{iqz}dz
=e^{iqL}\int\rho_A'(u)e^{-iqu}du\nonumber\\
&=e^{iqL}F_A(-q)=e^{iqL}F_A(q)^* .
\label{reverse}
\end{align}
The last equality uses the reality of $\rho_A'$. The prefactor has modulus one, so $|F_B|=|F_A|$ and $R_B(q)=R_A(q)$ at every $q$ within the Born approximation. Better statistics or a wider angular range cannot separate two curves that are equal.

To see what material B is, integrate its steps from the vacuum side, with $v=L-u$:
\begin{equation}
\rho_B(z)=\int_{-\infty}^{z}\rho_A'(L-u)\,du
=\int_{L-z}^{\infty}\rho_A'(v)\,dv=\rho_s-\rho_A(L-z).
\label{twin}
\end{equation}
B starts from vacuum and ends in the same substrate. Its layers appear in reversed order, and each density is replaced by its complement to $\rho_s$. For example, layers of 300, 1500, 900 and 2000\,nm$^{-3}$ on a substrate of 2400\,nm$^{-3}$ become layers of 400, 1500, 900 and 2100\,nm$^{-3}$, with the thicknesses reversed.

Three remarks fix the scope of the result.

First, B is not the film turned upside down. That operation reverses the layers and generally creates new steps. Oxide placed above cap in the authors' film would have steps $1700,-1000,1700$\,nm$^{-3}$ in place of $700,1000,700$\,nm$^{-3}$.

Second, B differs from A unless the step pattern is its own mirror image. A single layer of density $\rho_1$ already has a twin, of density $\rho_s-\rho_1$ and equal thickness, with the two roughnesses exchanged. The two coincide if $\rho_1=\rho_s/2$ and the roughnesses are equal.

Third, B must have non-negative density, which requires $\rho_A\le\rho_s$ throughout. For a copper layer on silicon, with rough densities of 2400 and 700\,nm$^{-3}$, the twin layer would have $700-2400=-1700$\,nm$^{-3}$ and is excluded. This removes the mirror twin; it does not prove that no other partner exists.

\section{The authors' film}

I take rough round densities: 700\,nm$^{-3}$ for the cap, 1700\,nm$^{-3}$ for Cu$_2$O and 2400\,nm$^{-3}$ for copper. The complements of the two layer densities are
\begin{equation}
2400-1700=700,\qquad 2400-700=1700\quad(\mathrm{nm}^{-3}).
\end{equation}
The twin therefore consists of the same materials in the same order, with the thicknesses exchanged:
\begin{center}
\begin{tabular}{lccc}
 & cap (nm) & oxide (nm) & roughness, top to bottom (nm)\\
A & 5 & 3 & 0.3, 0.4, 0.5\\
B & 3 & 5 & 0.5, 0.4, 0.3
\end{tabular}
\end{center}
For these round densities, knowing the materials does not decide between them. For real densities the coincidence is only approximate. Bulk mass densities and the dispersion correction near 8\,keV give about 670, 1570 and 2290\,nm$^{-3}$ for silica, Cu$_2$O and copper. The exact twin then needs layers of about 720 and 1620\,nm$^{-3}$. If the bulk densities are kept instead, the Born values of $\ln R$ for the two stacks differ by about 15\% rms between 0.8 and 4\,nm$^{-1}$ (14 to 16\%, depending on how the densities are rounded). A fit with free layer densities, as in the manuscript, can still reach the exact twin. The quantity that the manuscript sets out to measure, the oxide thickness, is the one left open.

The equality can be followed by hand at $q=2$\,nm$^{-1}$. For A,
\begin{equation}
a_0=700e^{-0.18}=584.7,\quad a_1=1000e^{-0.32}=726.1,\quad
a_2=700e^{-0.50}=424.6
\end{equation}
in nm$^{-3}$. The separations are 5, 3 and 8\,nm, so
\begin{align}
|F|^2&=a_0^2+a_1^2+a_2^2+2a_0a_1\cos10+2a_1a_2\cos6+2a_0a_2\cos16\nonumber\\
&\simeq(10.49-7.12+5.92-4.75)\times10^5
=4.54\times10^5\ \mathrm{nm}^{-6}.
\end{align}
With $r_e=2.818\times10^{-6}$\,nm the prefactor $(4\pi r_e/q^2)^2$ is $7.84\times10^{-11}$\,nm$^6$, hence $R=3.55\times10^{-5}$. For B, $a_0$ and $a_2$ trade places and so do the separations 5 and 3\,nm. The same three cosine terms return in a different order. Direct quadrature of the two density profiles, which does not use the step formula, gives reflectivities that agree to a relative $2\times10^{-9}$ at the sampled points between 0.8 and 4\,nm$^{-1}$.

\section{What the full wave theory changes}

The Born formula is an approximation, and the equality must not be carried over to real reflectivities untested. In a uniform medium of density $\rho_j$, equation (\ref{wave}) gives $q_j=\sqrt{q^2-16\pi r_e\rho_j}$, twice the local normal wavenumber. Continuity of $\psi$ and $\psi'$ at a sharp interface requires $1+f_j=t_j$ and $q_j(1-f_j)=q_{j+1}t_j$. Therefore
\begin{equation}
f_j=\frac{q_j-q_{j+1}}{q_j+q_{j+1}}
=\frac{16\pi r_e\Delta_j}{(q_j+q_{j+1})^2},
\label{fresnel}
\end{equation}
where the second form follows from $q_j^2-q_{j+1}^2=16\pi r_e\Delta_j$. Roughness is included by the usual approximate factor $e^{-q_jq_{j+1}\sigma_j^2/2}$.

Let $r_{j+1}$ be the reflection amplitude of everything below layer $j+1$, whose thickness is $d_{j+1}$, and set $x=r_{j+1}e^{iq_{j+1}d_{j+1}}$. The wave enters the layer with factor $1+f_j$ and leaves with $1-f_j$; each internal reflection at the upper interface gives $-f_j$. Summing the round trips,
\begin{equation}
r_j=f_j+(1-f_j^2)x\sum_{n=0}^{\infty}(-f_jx)^n
=f_j+\frac{(1-f_j^2)x}{1+f_jx}=\frac{f_j+x}{1+f_jx}.
\label{recursion}
\end{equation}
Starting from the copper interface, this gives the full reflectivity.

Two effects of refraction spoil the reversal. For $q$ well above the critical value, $q_j\simeq q-8\pi r_e\rho_j/q$, so the phase across the film is lowered by $(8\pi r_e/q)\int\rho\,dz$. The integral is $700\cdot5+1700\cdot3=8600$\,nm$^{-2}$ in A and $700\cdot3+1700\cdot5=10600$\,nm$^{-2}$ in B. The phases differ by about $0.14/q$ radian, with $q$ in nm$^{-1}$. In addition, the density of this film rises with depth, so $q_j$ is smaller there and equation (\ref{fresnel}) gives a deep step more weight than an equal step near the surface. Reversal gives that extra weight to different steps.

Absorption breaks the symmetry separately. An absorption coefficient $\mu$ turns $\rho$ into $\rho-i\rho''$ with $\rho''=\mu/(2\lambda r_e)$. The steps become complex, and $F_A(-q)$ is then no longer $F_A(q)^*$. Moreover, the absorptive densities of cap and oxide do not add up to that of copper, so B, built from the same materials, no longer has exactly the reversed steps of A. The moduli would still agree if all steps had a common phase.

The copper critical value is $q_c=\sqrt{16\pi r_e\rho_s}=0.58$\,nm$^{-1}$. At $\lambda=0.154$\,nm, with rough absorption coefficients of 0.010, 0.025 and 0.045\,$\mu$m$^{-1}$ for cap, oxide and copper, the results are:
\begin{center}
\begin{tabular}{cccc}
$q$ (nm$^{-1}$) & Born, A and B & full, A & full, B\\
0.8 & $2.77\times10^{-3}$ & $7.52\times10^{-3}$ & $1.32\times10^{-3}$\\
2.0 & $3.55\times10^{-5}$ & $3.33\times10^{-5}$ & $2.44\times10^{-5}$\\
3.0 & $7.69\times10^{-7}$ & $6.71\times10^{-7}$ & $1.25\times10^{-6}$\\
4.0 & $1.85\times10^{-6}$ & $1.99\times10^{-6}$ & $2.11\times10^{-6}$
\end{tabular}
\end{center}

I measure differences by the root mean square of $\ln(R_B/R_A)$, quoted in per cent; for small values this is the relative difference. Between 0.8 and 4\,nm$^{-1}$ it is 32\%. A sum of single reflections that keeps the refracted phases and the coefficients (\ref{fresnel}), but drops all multiple reflections, reproduces $\ln(R_B/R_A)$ to 0.03\%. Refraction, rather than multiple reflection, thus separates the twins here. Absorption inserted into the Born formula alone separates them by 2\%.

The difference is 54\% from 0.8 to 1.5\,nm$^{-1}$ and 23\% from 1.5 to 3\,nm$^{-1}$, but then hardly falls further: it is 21\% from 3 to 4\,nm$^{-1}$. A small change of amplitude has a large relative effect where the reflectivity is low. This is consistent with the table, where B exceeds A by 86\% at 3\,nm$^{-1}$ and by 6\% at 4\,nm$^{-1}$, but I have not separated the contributions.

The Born limit is recovered when the scattering is weakened. With absorption off and all densities multiplied by 1, 0.1, 0.01 and 0.001, the largest relative gap between the twins is 80\%, 6.9\%, 0.66\% and 0.065\%. It becomes proportional to the density scale, as a first correction to the Born result should.

\section{Can the wrong stack still fit?}

Unequal curves at fixed parameters do not settle the matter, because a fit can adjust the parameters. I therefore took noise-free full-theory data of stack A and fitted them with the full theory, confining the cap to 1--4\,nm and the oxide to 4--7\,nm. Both thicknesses, both layer densities and the three roughnesses were free; the copper density, the absorption and the intensity scale were held fixed. The search started from B.

\begin{center}
\begin{tabular}{lcc}
data & rms misfit & largest misfit\\
$q\ge0.8$\,nm$^{-1}$ & 14\% & 75\%\\
$q\ge1.5$\,nm$^{-1}$ & 5.3\% & 26\%\\
$q\ge1.5$\,nm$^{-1}$, two energies & 31\% & 114\%
\end{tabular}
\end{center}
The misfits are again differences of $\ln R$. In the second row the fit settles at 2.99\,nm of cap and 5.07\,nm of oxide, close to the thicknesses of B, but it lowers the cap density from 700 to 538\,nm$^{-3}$. Yet holding the cap density at 700\,nm$^{-3}$ raises the rms misfit only from 5.3\% to 6.1\%, so knowing it independently would help little. Each row comes from one local search and gives an upper bound on the smallest rms misfit of the wrong branch. Other starting points lower the rms misfit of the first row to about 9\%; ten starts for each of the other two rows found nothing better.

The full-theory curves of A and B differ, so such data carry information that the Born formula discards. The searches suggest, but do not prove, that this information survives a readjustment of the parameters, and that cutting away the region near the critical edge loses part of it. With that cut the misfit is largest at the lower end of the window, near 1.5\,nm$^{-1}$. It is 14\% rms between 1.5 and 1.8\,nm$^{-1}$ and only 1--2\% above, and a free intensity scale lowers the overall value from 5.3\% to 4.3\%. Errors of a few per cent over the curve, and larger ones at that end, could hide the wrong choice.

The third row adds a photon energy just below the copper K edge. I assume that the scattering strength of each copper atom falls by a further 6 electrons. A simple dispersion estimate puts this within a few eV of the edge; 20\,eV below it the fall is nearer 4 electrons. With roughly 50 and 85 copper atoms per nm$^3$ in oxide and metal, the densities become $1700-300=1400$ and $2400-510=1890$\,nm$^{-3}$. The $q$ range and the values of $\rho''$ are kept, and the fit holds the density changes between the two energies fixed. If the change for the oxide may vary by 20\% and both intensity scales are free, the smallest rms misfit found falls from 31\% to 22\%, or to about 15\% if the fall per copper atom is only 4 electrons. The Born twin of A at this energy would need layers of $1890-1400=490$ and $1890-700=1190$\,nm$^{-3}$, which the cap and the oxide do not provide. Even in the Born approximation, A and B now differ by 72\%.

\section{Bearing on real copper films}

The densities are rough values for a silica-like cap, Cu$_2$O and copper, and layers of a few nanometres are plausible. Roughness of 0.3--0.5\,nm describes a very smooth copper surface. At $\sigma=1$\,nm, the Born contribution $a_j^2$ of a step is reduced by $e^{-16}\simeq10^{-7}$ at $q=4$\,nm$^{-1}$, and the usable range shrinks accordingly. The approximate roughness factor itself matters little here: it agrees with a finely sliced graded profile to about 0.2\%.

Treating copper as semi-infinite suits a film of 5\,$\mu$m, whose two-way transmission is $10^{-4}$ at the largest $q$ and less at smaller angles. For 100\,nm of copper the same exponent, divided by 50, gives a transmission of about 0.8 at the largest $q$. The lower interface then contributes, and silicon becomes the substrate. Reversing the whole stack would now require a negative density. Exchanging the thicknesses of cap and oxide above the same copper is still possible, however. In the Born approximation this shifts the fine fringes due to the copper thickness, whose period is about $2\pi/108\simeq0.06$\,nm$^{-1}$, but leaves their average over a period almost unchanged. The fringes can therefore separate the two stacks if the instrument resolves them; if it does not, the ambiguity of the Born fit largely returns.

\section{Requested revision}

The stated oxide thickness does not follow from the Born fit, which can describe 3 and 5\,nm of oxide equally well when the layer densities are fitted. The authors should fit with the full recursion, start from both stacks, include the data near the critical edge and report both misfits against the experimental errors. If the errors leave both branches open, a second photon energy or an independent thickness measurement is needed. If the 5\,nm branch is rejected, the claim should read that this alternative has been excluded, since the mirror twin has not been shown to be the only competitor. The numerical output gives the remaining fit parameters.

\section*{Values computed for the example and the checks}
\begin{verbatim}
densities cap, oxide, copper (1/nm^3): [ 700. 1700. 2400.]
absorption coefficients (1/um): [0.01  0.025 0.045]
absorptive densities (1/nm^3): [11.5 28.8 51.8]
wavelength (nm): 0.154  r_e (nm): 2.8179e-06
A: cap, oxide thickness (nm): [5. 3.]  roughness (nm): [0.3 0.4 0.5]
B: cap, oxide thickness (nm): [3. 5.]  roughness (nm): [0.5 0.4 0.3]
critical q of copper (1/nm): 0.583
q window (1/nm): 0.8 to 4.0
largest grazing angle (deg): 2.81
q (1/nm) | Born A | Born B | full A | full B
0.8 | 2.7725e-03 | 2.7725e-03 | 7.5191e-03 | 1.3238e-03
1.2 | 6.0431e-04 | 6.0431e-04 | 4.9353e-04 | 7.1168e-04
2.0 | 3.5542e-05 | 3.5542e-05 | 3.3341e-05 | 2.4430e-05
3.0 | 7.6947e-07 | 7.6947e-07 | 6.7118e-07 | 1.2481e-06
4.0 | 1.8516e-06 | 1.8516e-06 | 1.9892e-06 | 2.1109e-06
Born twins by quadrature, largest relative gap: 1.9e-09
generic stack densities (1/nm^3): [ 300. 1500.  900. 2000. 2400.]
its twin's densities (1/nm^3): [ 400. 1500.  900. 2100. 2400.]
generic thicknesses (nm): [2.  4.5 3.  1.5]  twin: [1.5 3.  4.5 2. ]
layers turned over, Born, rms ln R change (%): 202.1
copper on silicon, twin layer density (1/nm^3): -1700
density scale 1: largest full-theory A-B gap (%): 80.4475
density scale 0.1: largest full-theory A-B gap (%): 6.8702
density scale 0.01: largest full-theory A-B gap (%): 0.6573
density scale 0.001: largest full-theory A-B gap (%): 0.0654
full theory, A-B rms ln R difference (%): 31.88
part not given by refraction alone (%): 0.03
  A-B rms for q 0.8-1.5 1/nm (%): 54.45
  A-B rms for q 1.5-3.0 1/nm (%): 22.59
  A-B rms for q 3.0-4.0 1/nm (%): 20.62
Born with absorption, A-B rms (%): 2.173
roughness factor vs graded profile, rms (%): 0.21
slice width 0.1 to 0.05 nm, rms shift (%): 0.497
densities at second energy (1/nm^3): [ 700. 1400. 1890.]
Born at second energy, A-B rms (%): 71.7
wrong-branch fits to full-theory data of A:
 q from 0.8: rms 13.772 %, largest 75.269 %
   cap 2.97 nm, oxide 5.04 nm, densities 861, 1654 1/nm^3
   roughness (nm): 0.515, 0.328, 0.335
 q from 1.5: rms 5.283 %, largest 26.351 %
   cap 2.99 nm, oxide 5.07 nm, densities 538, 1725 1/nm^3
   roughness (nm): 0.424, 0.440, 0.302
 q from 0.8, two energies: rms 32.097 %, largest 117.320 %
   cap 2.98 nm, oxide 5.04 nm, densities 649, 1514 1/nm^3
   roughness (nm): 0.494, 0.339, 0.343
 q from 1.5, two energies: rms 31.014 %, largest 113.740 %
   cap 2.98 nm, oxide 5.04 nm, densities 528, 1508 1/nm^3
   roughness (nm): 0.446, 0.376, 0.345
two-way transmission of 5 um copper at largest q: 1.0e-04
\end{verbatim}
